# Surface Dilatation Above a Thin Buried Misfitting Disc, Derived Two Ways

## A layer without an edge

Let a crystal fill the half-space $z\ge 0$, with a free surface at $z=0$. Bury in it a uniform layer of thickness $t$ whose own lattice is larger than the host's by the fraction $\varepsilon_m$, joined to the host without dislocations. If the layer extends sideways without limit, every lateral position is equivalent and no lateral direction is preferred. With the distant host unstrained, the layer cannot widen: it is squeezed in-plane and can only thicken. The surface above is not stretched at all.

A disc of radius $R$ differs from this layer by having a rim, so the surface stretch above its centre must vanish as $R\to\infty$. It also vanishes as $R\to0$, when no misfitting material is left. Between these limits there must be a best radius. The law derived here is

$$D\equiv e_{xx}+e_{yy}=2(1+\nu)\,\varepsilon_m t\,\frac{R^2}{(R^2+h^2)^{3/2}},\qquad(1)$$

where $D$ is the in-plane dilatation of the surface on the disc's axis, $h$ the depth of the mid-plane and $\nu$ Poisson's ratio.

The assumptions are linear isotropic elasticity, a flat surface, a disc with the host's elastic constants, equal misfit along all three axes, and $t\ll\sqrt{R^2+h^2}$. Strains are measured from the unstrained host.

The full dilatation follows the same law. Let $\mu$ be the shear modulus, $\lambda=2\mu\nu/(1-2\nu)$ and $3K=3\lambda+2\mu=2\mu(1+\nu)/(1-2\nu)$. At the free surface $\sigma_{zz}=\lambda D+(\lambda+2\mu)e_{zz}=0$, so $e_{zz}=-\nu D/(1-\nu)$ and

$$D+e_{zz}=\frac{1-2\nu}{1-\nu}\,D.\qquad(2)$$

## Two families of elastic fields

Away from the disc, equilibrium reads $(1-2\nu)\nabla^2\mathbf u+\nabla(\nabla\cdot\mathbf u)=0$. If $\chi$ and $\psi$ are harmonic, two solutions are

$$\mathbf u=\nabla\chi,\qquad \mathbf u=z\nabla\psi-(3-4\nu)\psi\,\hat{\mathbf z}.$$

The first has zero Laplacian and zero divergence. For the second, $\nabla^2\mathbf u=2\nabla\psi_z$ and

$$\nabla\cdot\mathbf u=\psi_z-(3-4\nu)\psi_z=-2(1-2\nu)\psi_z,\qquad(3)$$

so the two terms of the equilibrium equation cancel. A subscript $z$ on a potential denotes a derivative.

The stresses on the plane $z=0$ are needed next. Let $\alpha$ stand for $x$ or $y$. The first family gives $\sigma_{\alpha z}=2\mu\,\partial_\alpha\chi_z$ and $\sigma_{zz}=2\mu\chi_{zz}$. For the second, at $z=0$,

$$\sigma_{\alpha z}=\mu(\partial_zu_\alpha+\partial_\alpha u_z)=\mu[1-(3-4\nu)]\partial_\alpha\psi=-2\mu(1-2\nu)\partial_\alpha\psi,$$

$$\sigma_{zz}=2\mu\,\partial_zu_z+\lambda\nabla\cdot\mathbf u=-4\mu(1-2\nu)\psi_z-4\mu\nu\psi_z=-4\mu(1-\nu)\psi_z.$$

## First derivation: adding point sources

**Strength of one source.** Inside the disc, stress arises from the strain in excess of the misfit. With $\theta=1$ inside and $0$ outside,

$$\sigma_{ij}=2\mu e_{ij}+\lambda\delta_{ij}\nabla\cdot\mathbf u-3K\varepsilon_m\theta\,\delta_{ij}.$$

Setting its divergence to zero gives

$$\mu\nabla^2\mathbf u+(\lambda+\mu)\nabla(\nabla\cdot\mathbf u)=3K\varepsilon_m\nabla\theta.$$

The right side is a gradient, so try $\mathbf u=\nabla\Phi$. Both terms on the left become multiples of $\nabla(\nabla^2\Phi)$, and

$$\nabla^2\Phi=\frac{3K}{\lambda+2\mu}\varepsilon_m\theta=\frac{1+\nu}{1-\nu}\,\varepsilon_m\theta.$$

This is Poisson's equation. In an infinite solid, a volume element $dV$ therefore contributes

$$\mathbf u=-A\nabla\frac1{R_1},\qquad A=\frac{(1+\nu)\varepsilon_m\,dV}{4\pi(1-\nu)},$$

where $R_1$ is the distance from the element. The displacement points outward for positive $\varepsilon_m$.

**The free surface.** Put the element at $(0,0,h)$ and let $\varphi=1/R_2$, with $R_2$ the distance from the image point $(0,0,-h)$. This function is harmonic throughout the solid. At $z=0$ the two inverse distances agree, their first $z$-derivatives are opposite, and their second $z$-derivatives agree.

The source field is a first-family field with $\chi=-A/R_1$. Its surface stresses are $\sigma_{\alpha z}=2\mu A\,\partial_\alpha\varphi_z$ and $\sigma_{zz}=-2\mu A\varphi_{zz}$. Add the fields with $\chi=a\varphi$ and $\psi=b\varphi_z$. The surface is free if

$$2A+2a-2(1-2\nu)b=0,\qquad -2A+2a-4(1-\nu)b=0.$$

Subtracting the second from the first gives $4A+2b=0$, so $b=-2A$. The first then gives $a=-A+(1-2\nu)b=-(3-4\nu)A$.

At $z=0$ the in-plane part of the $\psi$ field vanishes because of its factor $z$. The other two parts add:

$$u_\alpha=-A\,\partial_\alpha\varphi-(3-4\nu)A\,\partial_\alpha\varphi=4(1-\nu)A\,\frac{x_\alpha}{(r^2+h^2)^{3/2}}.$$

The surface moves $4(1-\nu)$ times as far in-plane as the same points of an infinite solid would. The factor $1-\nu$ cancels the one in $A$:

$$u_\alpha=\frac{(1+\nu)\varepsilon_m\,dV}{\pi}\,\frac{x_\alpha}{(r^2+h^2)^{3/2}}.\qquad(4)$$

**The dilatation of one source.** The plane divergence of the vector in (4) is

$$\frac{2}{(r^2+h^2)^{3/2}}-\frac{3r^2}{(r^2+h^2)^{5/2}}=\frac{2h^2-r^2}{(r^2+h^2)^{5/2}}.\qquad(5)$$

A source stretches the surface within $r<\sqrt2\,h$ and compresses it farther out. Material far out in a wide disc therefore works against the material near its centre.

**Integration.** For an observer on the axis, an element at lateral distance $s$ contributes (5) with $r=s$. Writing $dV=t\,dS$,

$$D=\frac{(1+\nu)\varepsilon_m t}{\pi}\int_{s<R}\frac{2h^2-s^2}{(s^2+h^2)^{5/2}}\,dS.$$

The integrand is the divergence of $\mathbf s/(s^2+h^2)^{3/2}$, so the integral is the flux of that vector through the rim: circumference $2\pi R$ times $R/(R^2+h^2)^{3/2}$. This gives (1).

The integral can also be done directly. With $w=s^2+h^2$, $dS=2\pi s\,ds=\pi\,dw$ and $2h^2-s^2=3h^2-w$,

$$\pi\int_{h^2}^{R^2+h^2}\!\left(3h^2w^{-5/2}-w^{-3/2}\right)dw=2\pi\left[\frac{w-h^2}{w^{3/2}}\right]_{h^2}^{R^2+h^2}=\frac{2\pi R^2}{(R^2+h^2)^{3/2}}.$$

The flux form makes the opening case precise. The rim grows as $R$ while the vector on it falls as $1/R^2$, so the stretch dies out as $1/R$.

## Second derivation: loading the surface instead

The second route never uses the field of a point source. It asks how a load on the surface would stress the place where the disc lies.

**Reciprocity.** Let state 1 be the disc with a free surface, and state 2 the same solid without misfit but with traction $\mathbf T$ on its surface. Let $\varepsilon^*_{ij}=\varepsilon_m\theta\delta_{ij}$ and let $C$ be the elastic tensor, so that $\sigma^{(1)}=C(e^{(1)}-\varepsilon^*)$. The symmetry of $C$ gives

$$\sigma^{(2)}_{ij}e^{(1)}_{ij}=\sigma^{(1)}_{ij}e^{(2)}_{ij}+\sigma^{(2)}_{ij}\varepsilon^*_{ij}.$$

Integrate over the solid. Both stresses are free of divergence, so each product of stress and strain becomes a surface integral. The left side becomes $\int\mathbf T\cdot\mathbf u^{(1)}dS$. The first term on the right vanishes because state 1 has no surface traction. The distant boundary adds nothing: $\mathbf u^{(1)}$ falls as the inverse square of distance and $\sigma^{(1)}$ as the inverse cube, while the loads used below act in a surface zone whose perimeter grows only linearly. Hence

$$\int\mathbf T\cdot\mathbf u^{(1)}\,dS=\varepsilon_m\int_{\rm disc}\operatorname{tr}\sigma^{(2)}\,dV.\qquad(6)$$

**A convenient load.** Choose $T_\alpha=-\partial_\alpha S$ with $S=J_0(kr)$, which obeys $(\partial_x^2+\partial_y^2)S=-k^2S$. Integration by parts turns the left side of (6) into $\int S\,D\,dS$, where $D$ is now the dilatation at each surface point.

The outward normal is $-\hat{\mathbf z}$, so $T_\alpha=-\sigma_{\alpha z}$. The load requires $\sigma_{\alpha z}=\partial_\alpha S$ and $\sigma_{zz}=0$ at $z=0$. Take $\chi=aSe^{-kz}$ and $\psi=bSe^{-kz}$, with new constants $a$ and $b$. The surface stresses found earlier give

$$\mu[-2ka-2(1-2\nu)b]=1,\qquad 2k^2a+4(1-\nu)kb=0.$$

The second yields $a=-2(1-\nu)b/k$. The first becomes $\mu b[4(1-\nu)-2(1-2\nu)]=2\mu b=1$, so $b=1/(2\mu)$ and $a=-(1-\nu)/(\mu k)$. By (3), $\nabla\cdot\mathbf u=(1-2\nu)kSe^{-kz}/\mu$, and

$$\operatorname{tr}\sigma^{(2)}=3K\,\nabla\cdot\mathbf u=2(1+\nu)\,k\,S\,e^{-kz}.\qquad(7)$$

The prefactor of (1) has appeared. For a surface pattern of wavenumber $k$, the trace of the stress at depth $h$ is weakened by $e^{-kh}$; single stress components can vary differently with depth.

**Return to the axis.** Since $\int_0^R J_0(kr)\,2\pi r\,dr=2\pi RJ_1(kR)/k$, equations (6) and (7) give

$$\int J_0(kr)\,D\,dS=2(1+\nu)\varepsilon_mt\;2\pi R\,J_1(kR)\,e^{-kh}.$$

The left side is the two-dimensional Fourier transform of the axially symmetric $D$. Its value at the origin is recovered by integrating over $k\,dk/(2\pi)$:

$$D(0)=2(1+\nu)\varepsilon_mt\,R\int_0^\infty kJ_1(kR)e^{-kh}\,dk.\qquad(8)$$

To evaluate this, write $J_0(kR)$ as the angular average of $e^{ikR\cos\beta}$. Then

$$\int_0^\infty J_0(kR)e^{-kh}dk=\frac1{2\pi}\int_0^{2\pi}\frac{h\,d\beta}{h^2+R^2\cos^2\beta}=\frac1{\sqrt{R^2+h^2}}.$$

The imaginary part has averaged to zero, and $\tau=\tan\beta$ turns the angular integral into $4h\int_0^\infty d\tau/(h^2\tau^2+h^2+R^2)=2\pi/\sqrt{R^2+h^2}$. Applying $-\partial/\partial R$ to both sides gives $\int_0^\infty kJ_1(kR)e^{-kh}dk=R/(R^2+h^2)^{3/2}$. Inserted in (8), this is (1) again.

## What each derivation assumes

Both derivations assume small strains, a flat surface, a coherent disc and a host much thicker than $R$ and $h$. As carried out, both also take the host as isotropic and the disc as equally stiff.

The first route depends on these last two conditions from the start. Isotropy permits the gradient solution and the simple image field, and equal stiffness lets sources be added without disturbing each other. In return it gives the surface displacement around each source, and the rim picture.

The second route needs isotropy only to obtain (7). Reciprocity itself holds for any symmetric elastic tensor, including one that varies from place to place. A cubic host or a softer disc therefore changes the stress in state 2, while (6) remains valid.

## Limits, best radius and position of the maximum

For $R\ll h$ the disc acts as one point source and $D\propto R^2/h^3$. For $R\gg h$, $D\propto1/R$. At fixed $R$ and $t$, $D$ falls steadily with depth. At fixed $h$ and $t$,

$$\frac{\partial D}{\partial R}\propto\frac{2R(R^2+h^2)-3R^3}{(R^2+h^2)^{5/2}}=\frac{R(2h^2-R^2)}{(R^2+h^2)^{5/2}},$$

so the largest axial value occurs at $R=\sqrt2\,h$, where the rim reaches the zero of (5). If the volume $V=\pi R^2t$ is fixed instead, $D\propto(R^2+h^2)^{-3/2}$ and spreading the material out always lowers $D$ on the axis.

If more material with a larger lattice is later deposited on the surface, it fits best where the surface is most stretched. It therefore matters whether that place is the axis. Expression (5) equals $\partial_h^2(r^2+h^2)^{-1/2}$, which is harmonic in the lateral coordinates and $h$ together. The same holds for its sum over the disc. At a small distance $a$ from the axis, symmetry then gives

$$D(a)\approx D(0)-\frac{a^2}{4}\frac{\partial^2D(0)}{\partial h^2},\qquad \frac{\partial^2D(0)}{\partial h^2}\propto\frac{3R^2(4h^2-R^2)}{(R^2+h^2)^{7/2}}.$$

For $\varepsilon_m>0$ the axis is a local maximum when $R<2h$ and a local minimum when $R>2h$. A wide, shallow disc favours a ring, not the point above its centre. This criterion rests on isotropy; a cubic host changes it, as noted in the last section.

## An InAs-like disc in GaAs

Take rough typical values: $\varepsilon_m=0.07$, $R=10$ nm, $t=3$ nm and $h=15$ nm. Rough elastic constants of GaAs, averaged over directions, give $\nu=0.234$. Then

$$\frac{R^2}{(R^2+h^2)^{3/2}}=\frac{100}{325^{3/2}}=0.01707\ \mathrm{nm^{-1}},$$

$$D=2.4675\times0.07\times3\times0.01707=0.00884=0.88\%.$$

An explicit numerical sum over point sources gives the same 0.8844%. By (2), the full dilatation is $0.695\times0.884\%=0.61\%$. On a (001) surface of cubic GaAs the factor in (2) is instead $1-C_{12}/C_{11}=0.55$, which with the cubic value of $D$ given below yields 0.50%.

Each in-plane axis is stretched by $D/2=0.44\%$. To first order, InAs deposited above the centre meets a misfit of $7.00-0.44=6.56\%$. For a deposit of fixed shape, narrow compared with the depth $h$, whose elastic energy is quadratic in misfit, the energy falls by $1-(6.56/7)^2\approx12\%$. This is an energetic preference; whether atoms reach the favoured site also depends on growth kinetics.

Treating the disc as a single point would give 1.54%, which is 74% above the disc result. Doubling the depth to 30 nm at fixed $R$ and $t$ lowers $D$ to 0.16%. At $h=15$ nm and fixed $t$, the best radius is 21.2 nm, with $D=1.33\%$. For $R=45$ nm, beyond $2h=30$ nm, the axial value is 0.98%, while the largest value, 1.06%, lies 26.7 nm off the axis.

## How far the real case departs

**Thickness.** Since $d(z/\sqrt{R^2+z^2})/dz=R^2/(R^2+z^2)^{3/2}$, a disc of finite thickness is treated by replacing $tR^2/(R^2+h^2)^{3/2}$ with the difference of $z/\sqrt{R^2+z^2}$ between its faces. For faces at 13.5 and 16.5 nm, $D$ rises by 0.85% of its value.

**Cubic host.** For a (001) surface, (6) can be used with the decaying waves of the cubic crystal, computed for each lateral direction and averaged. This gives 0.91%, a relative change of $+2.6\%$. The smallness of this shift is particular to $R/h=2/3$. At the same depth and thickness the cubic value lies 35% below (1) for $R=5$ nm and 27% above it for $R=20$ nm, and the best radius becomes 19.3 nm with $D=1.69\%$. The position of the maximum also changes: the axis is a local maximum only for about $0.45h<R<1.7h$. For smaller discs the maximum leaves the axis; at $R=5$ nm it lies about 5.5 nm away along [110].

**Softer disc.** InAs is softer than GaAs, yet for this disc including this raises $D$. The sign depends on geometry: for a thin disc at $h=15$ nm the change on the axis is about $-1\%$ at $R=20$ nm and $-16\%$ at $R=30$ nm. The rest of this discussion concerns $R=10$ nm. In the limit of a very thin disc the rise is a further 33%, to 1.21%; at the thickness used here it is smaller, as estimated below. Reciprocity explains the sign. Under the surface load, a thin disc takes over the host's in-plane strain $e_\parallel=e_{xx}+e_{yy}$ and normal stress $\sigma_{zz}$. Eliminating $e_{zz}$ from the cubic Hooke law gives, inside the disc,

$$\operatorname{tr}\sigma=M e_\parallel+\left(1+\frac{2C_{12}}{C_{11}}\right)\sigma_{zz},\qquad M=C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}}.$$

In the isotropic state 2, $u_\alpha=\partial_\alpha(\chi+z\psi)$, so

$$2\mu e_\parallel=[2(1-\nu)k-k^2z]Se^{-kz}.$$

The isotropic Hooke law gives $\sigma_{zz}=\frac{1-\nu}{1+\nu}\operatorname{tr}\sigma-2\mu e_\parallel=k^2zSe^{-kz}$. In (8) an extra factor $k$ acts as $-\partial/\partial h$, so $kh$ is replaced by $3h^2/(R^2+h^2)=2.077$. The two contributions to $D$ then have relative weights $2(1-\nu)-2.077\approx-0.54$ for the $e_\parallel$ term and $+2.08$ for the $\sigma_{zz}$ term. At this depth the in-plane term opposes the stretch.

From the rough constants, $M$ falls from 125 GPa in GaAs to 79 GPa in InAs, which weakens the opposing term. The ratio $C_{12}/C_{11}$ rises from 0.45 to 0.54, which strengthens the other. Both changes raise $D$. Scaling the isotropic weights by the InAs/GaAs ratios of $M$ (0.63) and of $1+2C_{12}/C_{11}$ (1.10) gives about $+26\%$, against $+33\%$ with cubic waves. Both figures are leading order in $t/R$. Here $t/R=0.3$, and the finite thickness removes about a third of the increase, leaving roughly 20–25% for the cubic case.

**Real dots.** Real dots are not uniform discs, and they can contain gallium from the host. If half the indium were replaced and the misfit scaled with indium content, (1) would give half of 0.88%, or 0.44%. Composition can thus shift the result as much as stiffness does, in the opposite direction. A uniform wetting layer adds no surface stretch of its own, by the argument of the opening section, though a layer softer than the host can slightly change the disc's contribution. Equation (1) fixes the dependence on radius and depth within its isotropic, equal-stiffness model. For InAs in GaAs its value for this dot is uncertain by some tens of per cent, and anisotropy and stiffness contrast also reshape the dependence on $R/h$. The numerical output below lists further depths and radii.

## Numbers as computed

```
INPUTS (rough typical values, InAs-like disc in GaAs)
radius R = 10.0 nm, thickness t = 3.0 nm, depth h = 15.0 nm
misfit strain = 0.070
GaAs C11, C12, C44 = 120, 54, 60 GPa
InAs C11, C12 = 83, 45 GPa
Poisson ratio, Voigt average of GaAs = 0.2338
RESULT ON THE AXIS
surface factor 4(1-nu) = 3.0649
prefactor 2(1+nu) = 2.4675
R^2/(R^2+h^2)^(3/2) = 0.017068 1/nm
in-plane dilatation D, law = 0.8844 %
in-plane dilatation D, sum = 0.8844 %
full/in-plane ratio = 0.6949
full dilatation = 0.6146 %
strain along each in-plane axis D/2 = 0.4422 %
misfit left for next layer = 6.558 %
single point source of same volume: D = 1.5354 %
DEPENDENCE ON DEPTH (R = 10 nm)
h = 10 nm: D = 1.8320 %
h = 15 nm: D = 0.8844 %
h = 20 nm: D = 0.4635 %
h = 30 nm: D = 0.1639 %
h = 50 nm: D = 0.0391 %
DEPENDENCE ON RADIUS (h = 15 nm)
R = 5 nm: D = 0.3277 %
R = 10 nm: D = 0.8844 %
R = 20 nm: D = 1.3265 %
R = 40 nm: D = 1.0634 %
R = 300 nm: D = 0.1721 %
best radius, numerical search = 21.213 nm
D at best radius = 1.3297 %
WIDE DISC
radius at which axis stops being the maximum, 2h = 30.0 nm
R = 45 nm: D on axis = 0.9832 %
R = 45 nm: largest D = 1.0606 % at 26.7 nm off axis
NEGLECTED EFFECTS
finite thickness: D = 0.8920 %, change +0.85 %
cubic GaAs: D = 0.9078 %, change +2.6 %
cubic GaAs, soft InAs dot: D = 1.2102 %
change from soft dot alone = +33.3 %
change from both together = +36.8 %
```
